# Equivalent oxide thickness of a layered capacitor dielectric

The dielectric of a memory capacitor can be a stack of several thin films with different permittivities. This problem finds a single length that measures how much charge such a stack stores per area and volt, and examines what each film contributes to it.

**The model.** Two flat metal plates of area $A$ enclose $N$ dielectric layers, numbered from left to right. Layer $i$ has thickness $t_i$ and relative permittivity $k_i$; the total thickness is $T=\sum_i t_i$. The following is assumed.

- The layers are laterally uniform and the plates are wide compared with $T$, so edge fields are neglected. The field then points along the normal and depends on the depth alone.
- Each layer responds linearly, with displacement $D_i=\varepsilon_0k_iE_i$ along the normal. A ferroelectric layer that traces a hysteresis loop has no single $k_i$ and is not covered.
- No current flows through the layers, and the field vanishes inside the metal. Both plates are of the same metal, so no difference in work function adds to the applied voltage.

The left plate carries charge $Q$ per area and lies at voltage $V$ above the right plate. Fields are counted positive from left to right. Except in part (g), there is no free charge between the plates.

## (a) One layer, and a definition

**Find the capacitance per area of a single layer. Use it to define the thickness of silicon dioxide that is electrically equivalent to an arbitrary dielectric.**

Take a flat box with faces of area $a$ parallel to the plates, one inside the left metal plate and the other inside the dielectric. The field is zero in the metal, and no flux leaves through the sides because the field is normal to the plates. Gauss's law for the displacement gives

$$Da=Qa\quad\Rightarrow\quad D=Q .$$

Hence $E=Q/(\varepsilon_0k)$. This field is constant across the thickness $t$, so the voltage is $V=Et=Qt/(\varepsilon_0k)$ and

$$\frac{C}{A}=\frac{Q}{V}=\frac{\varepsilon_0k}{t}.$$

Now let some other dielectric have a measured or calculated capacitance per area $C/A$. Its equivalent oxide thickness, EOT, is the thickness of the single SiO$_2$ layer with the same capacitance per area. With $k_\text{ox}$ for the relative permittivity of SiO$_2$, the condition is $C/A=\varepsilon_0k_\text{ox}/\text{EOT}$, or

$$\text{EOT}=\frac{\varepsilon_0k_\text{ox}}{C/A}.\tag{1}$$

The EOT is an electrical quantity expressed as a length. A small EOT means a large capacitance per area. Its value depends on the reference permittivity, for which $k_\text{ox}=3.9$ is adopted here.

## (b) The field in each layer

**Find the field $E_i$ in layer $i$ of the stack in terms of $Q$. Confirm the result by adding up the fields of all charges, free and bound.**

Use the same box, but let its right face lie in layer $i$. It may now enclose several interfaces. These carry bound charge, which is already accounted for in $D$, but no free charge. The enclosed free charge is still $Qa$, so

$$D_i=Q\quad\text{for every }i,\qquad E_i=\frac{Q}{\varepsilon_0k_i}.\tag{2}$$

The displacement is common to all layers, while the field is not: it is largest where the permittivity is smallest.

The second route shows what causes the difference. The polarization of layer $i$ is $P_i=\varepsilon_0(k_i-1)E_i$. It places bound charge $-P_i$ per area on the left surface of the layer and $+P_i$ on the right surface. Choose a plane inside layer $i$. The charge per area to its left is

$$Q-P_1+(P_1-P_2)+\dots+(P_{i-1}-P_i)=Q-P_i ,$$

since all intermediate terms cancel. The capacitor as a whole is neutral, so the charge to the right of the plane is $-(Q-P_i)$. A sheet with charge $s$ per area produces a field of size $s/(2\varepsilon_0)$ in vacuum, directed away from the sheet if $s>0$. Charges on the left therefore contribute with a plus sign and charges on the right with a minus sign:

$$E_i=\frac{(Q-P_i)-[-(Q-P_i)]}{2\varepsilon_0}=\frac{Q-P_i}{\varepsilon_0}.$$

Inserting $P_i$ and multiplying by $\varepsilon_0$ gives

$$\varepsilon_0E_i=Q-\varepsilon_0(k_i-1)E_i\quad\Rightarrow\quad\varepsilon_0k_iE_i=Q,$$

in agreement with (2). A strongly polarizable layer has a weak field because its surface charges cancel most of the plate charge.

## (c) The EOT of the stack

**Find the capacitance per area of the stack, and show that each layer contributes to the EOT its thickness multiplied by $k_\text{ox}/k_i$.**

The voltage between the plates is the sum of the voltages across the layers, and the field is constant within each layer:

$$V=\sum_iE_it_i=\frac{Q}{\varepsilon_0}\sum_i\frac{t_i}{k_i}.$$

Dividing $Q$ by $V$ gives

$$\frac CA=\frac{\varepsilon_0}{\sum_it_i/k_i}.$$

Put this into definition (1). The factor $\varepsilon_0$ cancels:

$$\text{EOT}=\varepsilon_0k_\text{ox}\,\frac{\sum_it_i/k_i}{\varepsilon_0}=\sum_it_i\,\frac{k_\text{ox}}{k_i}.\tag{3}$$

This is the stated result. The ratio of relative permittivities equals the ratio of absolute ones, $\varepsilon_0k_\text{ox}/(\varepsilon_0k_i)$. The sum arises because the layers share the same $Q$ while their voltages add, as for capacitors in series.

Some special cases can be read off. A layer of SiO$_2$ contributes its own thickness. A layer with $k_i>k_\text{ox}$ contributes less than its thickness, and one with $k_i<k_\text{ox}$ contributes more. The order of the layers does not matter. Thickening layer $i$ by $\delta$ raises the EOT by $\delta k_\text{ox}/k_i$, whatever the other layers are, provided that $k_i$ does not itself change with thickness.

Formula (3) was tested on random stacks against a numerical superposition of charged sheets, as in part (b), which does not presuppose a common $D$. The largest relative deviation was $4.4\times10^{-16}$, which is rounding error.

Two of the assumptions can be judged at this point. In a real electrode the field penetrates a short distance, which costs an additional voltage. If that voltage is proportional to $Q$, say $Q/c_\text{e}$ for both electrodes together, then $V/Q$ gains the term $1/c_\text{e}$ and the EOT gains $\varepsilon_0k_\text{ox}/c_\text{e}$. This term need not be small. In a Thomas–Fermi model with screening length $\lambda$ and unit background permittivity, each electrode acts like a vacuum gap of width $\lambda$, so the EOT gains $2k_\text{ox}\lambda$, which is 0.23 nm for $\lambda=0.03$ nm. The model is crude, and the value for a real electrode depends on the interface. The numbers below refer to ideal electrodes. If the layers conduct and a steady current flows, it is the current density that is common to all layers. For ohmic layers the static fields are then set by the conductivities. Unless the ratio of permittivity to conductivity is the same in all layers, charge collects at the interfaces and (2) no longer holds for the static fields. A small signal much faster than the relaxation times (permittivity over conductivity) leaves this charge no time to follow and still measures the EOT of (3).

## (d) A three-layer example

**A stack consists of an interfacial layer (0.5 nm, $k=5$), a main layer (5.0 nm, $k=40$) and a barrier layer (0.5 nm, $k=10$). Find its EOT, its capacitance per area and the electrode area needed for 10 fF.**

These are round model parameters, not data for particular materials. The three contributions are

$$0.5\times\frac{3.9}{5}=0.3900\ \text{nm},\qquad5.0\times\frac{3.9}{40}=0.4875\ \text{nm},\qquad0.5\times\frac{3.9}{10}=0.1950\ \text{nm}.$$

Their sum is $\text{EOT}=1.0725$ nm, for a physical thickness of 6.0 nm. From (1),

$$\frac CA=\frac{8.854\times10^{-12}\times3.9}{1.0725\times10^{-9}}\ \text{F/m}^2=0.0322\ \text{F/m}^2,$$

which is 3.22 µF/cm². The area for 10 fF is

$$A=\frac{10\times10^{-15}}{0.0322}\ \text{m}^2=3.11\times10^{-13}\ \text{m}^2=0.311\ \text{µm}^2 .$$

The interfacial layer makes up 8.3 % of the thickness but 36.4 % of the EOT. The main layer makes up 83.3 % of the thickness and 45.5 % of the EOT. The two thin layers together thus cost more EOT than the main layer, although they are five times thinner than it.

## (e) How the voltage is divided

**Show how the voltage across one layer is related to its EOT contribution. Find the voltages and fields in the example at a bias of 0.5 V.**

From (2), the voltage across layer $i$ is $V_i=E_it_i=Qt_i/(\varepsilon_0k_i)$. Insert $Q=(C/A)V=\varepsilon_0k_\text{ox}V/\text{EOT}$:

$$V_i=\frac{\varepsilon_0k_\text{ox}V}{\text{EOT}}\,\frac{t_i}{\varepsilon_0k_i}
\quad\Rightarrow\quad
\frac{V_i}{V}=\frac{t_ik_\text{ox}/k_i}{\text{EOT}}.\tag{4}$$

A layer's share of the voltage equals its share of the EOT. The same holds for the stored energy: per area, layer $i$ holds $\tfrac12D_iE_it_i=\tfrac12QV_i$.

For the interfacial layer, $V_1=0.5\times0.3900/1.0725=0.182$ V. The main layer takes 0.227 V and the barrier 0.091 V, and the three add up to the bias. Division by the thicknesses gives fields of 0.364, 0.045 and 0.182 V/nm.

The field in the interfacial layer is eight times that in the main layer, which is the inverse ratio of their permittivities, $40/5$. A low-permittivity film therefore costs capacitance and also carries the highest field. Whether it withstands that field is a separate question, which the EOT does not answer.

## (f) Averages, and a floor

**Express the stack through one effective permittivity, and compare this with the thickness-weighted arithmetic mean. Then find the EOT that remains when the permittivity of the main layer grows without limit.**

A uniform layer of thickness $T$ and permittivity $k_\text{eff}$ has the same EOT as the stack if $Tk_\text{ox}/k_\text{eff}=\text{EOT}$. With (3),

$$k_\text{eff}=\frac{k_\text{ox}T}{\text{EOT}}=\frac{T}{\sum_it_i/k_i}.$$

This is a harmonic mean weighted by thickness. The arithmetic mean is $\bar k=\sum_it_ik_i/T$. To compare them, form

$$\frac{\bar k}{k_\text{eff}}-1=\frac1{T^2}\Big[\sum_{i,j}t_it_j\frac{k_i}{k_j}-\sum_{i,j}t_it_j\Big].$$

The first sum does not change if the names $i$ and $j$ are exchanged, so $k_i/k_j$ may be replaced by $\tfrac12(k_i/k_j+k_j/k_i)$. Then

$$\frac{\bar k}{k_\text{eff}}-1=\frac1{2T^2}\sum_{i,j}t_it_j\Big(\frac{k_i}{k_j}+\frac{k_j}{k_i}-2\Big)=\frac1{2T^2}\sum_{i,j}t_it_j\frac{(k_i-k_j)^2}{k_ik_j}\ge0 .$$

The arithmetic mean is too large unless all permittivities are equal. In the example, $k_\text{eff}=3.9\times6.0/1.0725=21.8$, while $\bar k=34.6$. Using $\bar k$ would give an EOT of 0.677 nm, which is 37 % below the correct value.

The arithmetic mean does describe another arrangement. Let the materials stand side by side as wide columns, each of full height $T$ and with area fraction $t_i/T$. All columns have the same voltage and their charges add, so $C/A=\sum_i(t_i/T)\,\varepsilon_0k_i/T=\varepsilon_0\bar k/T$. This also shows why lateral uniformity was assumed: regions side by side add their capacitances, not their EOTs.

For the second question, let $k_2\to\infty$ in (3). The main layer's term vanishes and the others stay:

$$\text{EOT}\to0.3900+0.1950=0.5850\ \text{nm}.$$

Even a main layer of unlimited permittivity would raise the capacitance by a factor of no more than $1.0725/0.5850=1.83$. With ideal electrodes the remedy then lies in the thin layers. The electrode term of part (c) adds to the floor: a value of 0.23 nm would raise it to 0.82 nm and lower the factor to 1.60. Removing 0.1 nm of the interfacial layer lowers the EOT by $0.1\times3.9/5=0.078$ nm. To achieve the same in the main layer, 0.8 nm would have to be removed. Either thinning raises the tunnelling current, which this model leaves out, so the EOT alone does not decide how far it can be taken.

## (g) Fixed charge at an interface

**A fixed charge $\sigma$ per area sits at the interface between layers $m$ and $m+1$. How does it change the plate charge, and does it change the EOT?**

Apply the box of part (b) again. If its right face lies to the left of the charged interface, it encloses $Q$ per area; if it lies to the right, it encloses $Q+\sigma$. Hence $D_i=Q$ for $i\le m$ and $D_i=Q+\sigma$ for $i>m$. The voltage becomes

$$V=\frac Q{\varepsilon_0}\sum_{i}\frac{t_i}{k_i}+\frac\sigma{\varepsilon_0}\sum_{i>m}\frac{t_i}{k_i}.$$

Multiply by $\varepsilon_0k_\text{ox}$, and write $\text{EOT}_\text{R}$ for the part of the EOT to the right of the charge:

$$\varepsilon_0k_\text{ox}V=Q\,\text{EOT}+\sigma\,\text{EOT}_\text{R}
\quad\Rightarrow\quad
Q=\frac{\varepsilon_0k_\text{ox}}{\text{EOT}}\,V-\sigma\,\frac{\text{EOT}_\text{R}}{\text{EOT}}.\tag{5}$$

The charge shifts the line $Q(V)$ but leaves its slope unchanged. If capacitance is understood as $dQ/dV$, the EOT is the same as before.

Take $\sigma=0.001$ C/m² between the interfacial and the main layer. Then $\text{EOT}_\text{R}=0.4875+0.1950=0.6825$ nm, and at zero voltage

$$Q=-0.001\times\frac{0.6825}{1.0725}\ \text{C/m}^2=-6.36\times10^{-4}\ \text{C/m}^2 .$$

The remaining $-3.64\times10^{-4}$ C/m² sits on the right plate. The left plate takes the larger part because, measured in EOT, it is closer to the charge: 0.3900 nm against 0.6825 nm. In physical thickness the difference would look far greater, 0.5 nm against 5.5 nm.

At 0.5 V the plate charge without $\sigma$ is 0.0161 C/m². The offset lowers it by about 4 %, and the quotient $Q/V$ would be too small by the same fraction, while the slope remains 0.0322 F/m². If the interface charge itself follows the voltage, as when traps fill and empty, differentiating (5) gives the additional term $-(d\sigma/dV)\,\text{EOT}_\text{R}/\text{EOT}$. The measured slope then no longer gives the EOT of the layers alone.

## (h) The same stack on a cylinder

**To gain area, the capacitor can be wrapped around a pillar. Let the inner electrode have radius $r_0$ and let the layer boundaries lie at $r_i=r_{i-1}+t_i$. Refer the capacitance to the inner electrode area. How does the EOT change, and does the order of the layers matter now?**

Neglect the ends of the pillar, and let $Q$ be the charge per area of the inner electrode. A coaxial cylinder of radius $r$ and length $L$ encloses the free charge $2\pi r_0LQ$, so

$$D(r)\,2\pi rL=2\pi r_0LQ\quad\Rightarrow\quad D(r)=Q\,\frac{r_0}r .$$

The displacement now falls outward, because the same flux spreads over a growing area. The voltage is

$$V=\sum_i\int_{r_{i-1}}^{r_i}\frac{Qr_0}{\varepsilon_0k_ir}\,dr=\frac{Qr_0}{\varepsilon_0}\sum_i\frac1{k_i}\ln\frac{r_i}{r_{i-1}} .$$

Definition (1), with $C/A=Q/V$ for the inner area, gives

$$\text{EOT}_\text{cyl}=k_\text{ox}\,r_0\sum_i\frac1{k_i}\ln\frac{r_i}{r_{i-1}}.\tag{6}$$

This is the thickness of a flat SiO$_2$ layer with the same capacitance per area. A finite-element solution for the radial potential agrees with (6) to within one part in a million.

To compare (6) with (3), note that $\ln(r_i/r_{i-1})=\int dr/r$ over a layer. There $1/r$ lies between $1/(r_0+T)$ and $1/r_0$, so the integral lies between $t_i/(r_0+T)$ and $t_i/r_0$. Summation gives

$$\frac{r_0}{r_0+T}\,\text{EOT}<\text{EOT}_\text{cyl}<\text{EOT}.$$

For $T\ll r_0$ both bounds meet and the planar formula returns.

For $r_0=20$ nm, with the interfacial layer inside, (6) gives 0.962 nm, which is 10.3 % below the planar value. With the order reversed it gives 0.921 nm, 14.1 % below. The order matters because each planar contribution is reduced by roughly $r_0/r$, taken at the middle of the layer. The interfacial layer, with its large contribution of 0.3900 nm, has its middle at 20.25 nm when inside and at 25.75 nm when outside. The factor is 0.99 in the first case and 0.78 in the second. The barrier moves the opposite way, but its contribution is half as large. At a given inner radius, and for two thin layers of equal thickness as here, it is therefore favourable to place the costlier one outside, where the displacement is weaker, provided that both can be made equally well in either position.

The sign of the curvature correction depends on the reference area. The outer electrode is larger by the factor $r_N/r_0=26/20=1.3$. Referred to that area, the capacitance per area is smaller by this factor, and the EOT of the first arrangement becomes $1.3\times0.962=1.25$ nm, above the planar value. An EOT quoted for a strongly curved capacitor therefore needs a statement of the area used. The numerical output below lists the main values of the example.

## Computed values

```
vacuum permittivity: 8.85419e-12 F/m
SiO2 reference relative permittivity: 3.9
interfacial: thickness 0.5 nm, permittivity 5
  EOT contribution: 0.3900 nm
  share of thickness: 8.3 %
  share of EOT: 36.4 %
  field at bias: 0.3636 V/nm
  voltage at bias: 0.1818 V
main: thickness 5.0 nm, permittivity 40
  EOT contribution: 0.4875 nm
  share of thickness: 83.3 %
  share of EOT: 45.5 %
  field at bias: 0.0455 V/nm
  voltage at bias: 0.2273 V
barrier: thickness 0.5 nm, permittivity 10
  EOT contribution: 0.1950 nm
  share of thickness: 8.3 %
  share of EOT: 18.2 %
  field at bias: 0.1818 V/nm
  voltage at bias: 0.0909 V
total physical thickness: 6.0 nm
EOT, formula: 1.0725 nm
EOT, charged sheets: 1.0725 nm
capacitance per area: 0.03220 F/m^2
capacitance per area: 3.220 uF/cm^2
effective permittivity: 21.82
bias: 0.5 V
plate charge per area at bias: 0.01610 C/m^2
target capacitance: 10 fF
area for target: 0.3106 um^2
EOT floor, main permittivity to infinity: 0.5850 nm
arithmetic mean permittivity: 34.58
EOT from arithmetic mean (wrong): 0.6766 nm
fixed charge at first interface: 0.0010 C/m^2
plate charge offset at 0 V: -6.364e-04 C/m^2
slope dQ/dV with fixed charge: 0.03220 F/m^2
cylinder inner radius: 20 nm
cylinder EOT, interfacial layer inside: 0.9623 nm
cylinder EOT, reversed order: 0.9211 nm
cylinder EOT relative to planar: -10.3 %
reversed cylinder relative to planar: -14.1 %
random stacks, largest relative deviation: 4.4e-16
```
